# Fano Factor of One-Way Trap Transport in a High-k Film: a numerical check

```python
# Result under test: one-way transport through M steps of equal rate, with one
# electron at a time in the path, has zero-frequency Fano factor F = 1/M.
# F = lim Var(n)/<n>, n = number of electrons delivered; S(0) = 2 e I F.
# rates[b, a] is the rate of the jump a -> b; charge[b, a] is the charge
# (in units of e) counted in that jump. M steps correspond to M-1 traps.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.stats import poisson


def generator(rates):
    return rates - np.diag(rates.sum(axis=0))


def stationary(rates):
    size = len(rates)
    system = np.vstack([generator(rates), np.ones(size)])
    target = np.append(np.zeros(size), 1.0)
    return np.linalg.lstsq(system, target, rcond=None)[0]


def mean_and_fano(rates, charge):
    """Long-time counting statistics by perturbation of the generator."""
    prob = stationary(rates)
    first = rates * charge
    second = rates * charge**2
    mean = (first @ prob).sum()
    system = np.vstack([generator(rates), np.ones(len(rates))])
    target = np.append(mean * prob - first @ prob, 0.0)
    shift = np.linalg.lstsq(system, target, rcond=None)[0]
    variance = (second @ prob).sum() + 2 * (first @ shift).sum()
    return mean, variance / mean


def ring(step_rates, step_charges):
    size = len(step_rates)
    rates, charge = np.zeros((size, size)), np.zeros((size, size))
    for j in range(size):
        rates[(j + 1) % size, j] = step_rates[j]
        charge[(j + 1) % size, j] = step_charges[j]
    return rates, charge


def exit_only(size):
    return np.append(np.zeros(size - 1), 1.0)


def occupation_model(traps, admission):
    """All trap occupations; entry is scaled by admission if path is occupied."""
    size = 2**traps
    rates, charge = np.zeros((size, size)), np.zeros((size, size))
    for state in range(size):
        if not state & 1:
            rates[state | 1, state] = 1.0 if state == 0 else admission
        for site in range(traps - 1):
            if state >> site & 1 and not state >> (site + 1) & 1:
                rates[state ^ (3 << site), state] = 1.0
        last = 1 << (traps - 1)
        if state & last:
            rates[state ^ last, state] = 1.0
            charge[state ^ last, state] = 1.0
    return rates, charge


# Main result from the generator, and mean current
for steps in range(1, 9):
    mean, fano = mean_and_fano(*ring(np.full(steps, 2.5), exit_only(steps)))
    assert abs(mean - 2.5 / steps) < 1e-10
    assert abs(fano - 1 / steps) < 1e-10

# The admission rule itself, in a model that knows all trap occupations
for traps in range(1, 6):
    fano = mean_and_fano(*occupation_model(traps, 0.0))[1]
    assert abs(fano - 1 / (traps + 1)) < 1e-9

# Noise from the definition: integral of the current correlation function
rates3, charge3 = ring(np.ones(3), exit_only(3))
prob3, jump3, gen3 = stationary(rates3), rates3 * charge3, generator(rates3)
mean3 = (jump3 @ prob3).sum()


def correlation(tau):
    return (jump3 @ expm(gen3 * tau) @ jump3 @ prob3).sum() - mean3**2


integral = quad(correlation, 0, 30, epsabs=1e-10, limit=200)[0]
fano_correlation = 1 + 2 * integral / mean3
assert abs(fano_correlation - 1 / 3) < 1e-7

# Terminal current: each step induces only a part of the charge
fano_terminal = mean_and_fano(*ring(np.ones(3), [0.2, 0.5, 0.3]))[1]
assert abs(fano_terminal - 1 / 3) < 1e-10

# Finite time: evolve the count-resolved master equation from an empty path
total = 120
birth = -np.eye(total) + np.diag(np.ones(total - 1), -1)
evolved = expm(30.0 * birth)[:, 0]
assert abs(evolved.sum() - 1) < 1e-10
assert np.max(abs(evolved - poisson.pmf(np.arange(total), 30.0))) < 1e-10
delivered = np.arange(total) // 3
spread = np.sqrt(evolved @ delivered**2 - (evolved @ delivered)**2)
assert abs(spread - np.sqrt(30.0) / 3) <= 1 / 3


# Extensions used to size the neglected effects
def fano_unequal(step_rates):
    times = 1 / np.asarray(step_rates)
    return (times**2).sum() / times.sum()**2


for trial in ([1.0, 3.0, 0.4], [0.2, 1.0, 5.0, 2.0]):
    fano = mean_and_fano(*ring(trial, exit_only(len(trial))))[1]
    assert abs(fano - fano_unequal(trial)) < 1e-10
    assert fano > 1 / len(trial)


def fano_backward(steps, drop_over_kt):
    return 1 / (steps * np.tanh(drop_over_kt / 2))


for steps in (3, 5):
    rates, charge = ring(np.ones(steps), exit_only(steps))
    both = rates + np.exp(-1.3) * rates.T
    fano = mean_and_fano(both, charge - charge.T)[1]
    assert abs(fano - fano_backward(steps, 1.3)) < 1e-10


def fano_two_traps(admission):
    middle = 1 / (1 + admission)
    return (2 + middle**2) / (2 + middle)**2


for admission in (0.0, 0.3, 1.0):
    fano = mean_and_fano(*occupation_model(2, admission))[1]
    assert abs(fano - fano_two_traps(admission)) < 1e-10

# Worked example: a two-trap path in HfO2 (rough typical material values)
e, kb, hbar, m0 = const.e, const.k, const.hbar, const.m_e
M, gamma, window = 3, 1e6, 1e-3
thickness, bias, side = 6e-9, 1.2, 100e-9
barrier, trap_depth, mass = 2.0, 1.5, 0.15
permittivity, breakdown = 20.0, 5.0
temp, hot = 300.0, 398.15
spacing, drop = thickness / M, bias / M
field = bias / thickness / 1e8
rate_out, F = mean_and_fano(*ring(np.full(M, gamma), exit_only(M)))
current = e * rate_out
noise = 2 * e * current * F
thermal = 4 * kb * temp / 1e12
relaxation = -np.sort(np.linalg.eigvals(gamma * gen3).real)[-2]
assert abs(relaxation / (gamma * (1 - np.cos(2 * np.pi / M))) - 1) < 1e-9

step_count = np.arange(2000)
weights = poisson.pmf(step_count, gamma * window)
counts = step_count // M
count_mean = weights @ counts
count_sd = np.sqrt(weights @ (counts - count_mean)**2)
assert abs(count_sd - np.sqrt(gamma * window) / M) <= (M - 1) / (2 * M)

# Trap displacement changes the first two tunnelling rates oppositely
kappa = np.sqrt(2 * mass * m0 * trap_depth * e) / hbar


def displaced(shift):
    factor = np.exp(2 * kappa * shift)
    return factor, fano_unequal([1 / factor, factor, 1.0])


factor_small, fano_small = displaced(0.1e-9)
factor_large, fano_large = displaced(0.5e-9)
repulsion = e / (4 * np.pi * const.epsilon_0 * permittivity * spacing)
back_ratio = np.exp(-drop * e / (kb * hot))
fano_hot = fano_backward(M, drop * e / (kb * hot))
fano_six = mean_and_fano(*occupation_model(5, 1.0))[1]


# Direct tunnelling through the trapezoidal barrier (WKB, thermal electrodes)
def action(energy):
    entrance = np.maximum(barrier - energy, 0)**1.5
    leaving = np.maximum(barrier - bias - energy, 0)**1.5
    scale = 4 * np.sqrt(2 * mass * m0 * e) * thickness / (3 * hbar * bias)
    return scale * (entrance - leaving)


for energy in (0.0, 1.1):
    end = min(1.0, (barrier - energy) / bias)
    path = quad(lambda y: np.sqrt(max(barrier - energy - bias * y, 0)), 0, end)[0]
    numeric = 2 * thickness * np.sqrt(2 * mass * m0 * e) / hbar * path
    assert abs(numeric / action(energy) - 1) < 1e-6

grid = np.linspace(-2.0, 2.0, 8001)
kt = kb * temp / e
supply = kt * (np.logaddexp(0, -grid / kt) - np.logaddexp(0, -(grid + bias) / kt))
values = np.exp(-action(grid)) * supply
area_under = np.sum((values[1:] + values[:-1]) / 2) * (grid[1] - grid[0])
direct_density = 4 * np.pi * m0 * e / const.h**3 * area_under * e**2
direct = direct_density * side**2
fano_total = (F * current + direct) / (current + direct)

print(f"Steps M: {M}; traps: {M - 1}")
print(f"Step rate: {gamma:.3e} 1/s")
print(f"HfO2 thickness: {thickness*1e9:.1f} nm; step: {spacing*1e9:.1f} nm")
print(f"Capacitor side: {side*1e9:.0f} nm")
print(f"Bias: {bias:.2f} V; energy drop per step: {drop:.2f} eV")
print(f"Field: {field:.2f} MV/cm; rough breakdown: {breakdown:.1f} MV/cm")
print(f"Field / rough breakdown field: {field/breakdown:.2f}")
print(f"Electron delivery rate: {rate_out:.4e} 1/s")
print(f"Path current: {current:.4e} A = {current*1e15:.2f} fA")
print(f"Fano factor from generator: {F:.6f}")
print(f"Fano factor from correlation integral: {fano_correlation:.6f}")
print(f"Fano factor of terminal current: {fano_terminal:.6f}")
print(f"Noise density S(0): {noise:.4e} A^2/Hz")
print(f"Noise amplitude: {np.sqrt(noise):.3e} A/sqrt(Hz)")
print(f"Thermal noise of 1 Tohm at 300 K: {thermal:.3e} A^2/Hz")
print(f"Path noise / resistor noise: {noise/thermal:.3f}")
print(f"Relaxation rate: {relaxation:.3e} 1/s")
print(f"Relaxation rate / 2 pi: {relaxation/(2*np.pi)/1e3:.1f} kHz")
print(f"Counting window: {window*1e3:.1f} ms")
print(f"Mean count: {count_mean:.2f}; standard deviation: {count_sd:.3f}")
print(f"Long-time estimate of deviation: {np.sqrt(gamma*window)/M:.3f}")
print(f"Poisson deviation at same mean: {np.sqrt(count_mean):.3f}")
print(f"Count variance / mean: {count_sd**2/count_mean:.5f}")
print(f"Rough trap depth: {trap_depth:.1f} eV; mass: {mass:.2f} m_e")
print(f"Decay constant kappa: {kappa*1e-9:.3f} 1/nm")
print(f"First trap shifted 0.1 nm: rate factor {factor_small:.3f}")
print(f"  Fano factor: {fano_small:.4f}")
print(f"First trap shifted 0.5 nm: rate factor {factor_large:.2f}")
print(f"  Fano factor: {fano_large:.4f}")
print(f"Rough relative permittivity: {permittivity:.0f}")
print(f"Repulsion of neighbours, no image charge: {repulsion*1e3:.1f} meV")
print(f"Thermal energy at 300 K: {kt*1e3:.2f} meV")
print(f"Two traps, free admission x=1: F = {fano_two_traps(1.0):.4f}")
print(f"Five traps, free admission: F = {fano_six:.4f}")
print(f"Five traps, one electron at a time: F = {1/6:.4f}")
print(f"Hot operating temperature: {hot:.2f} K")
print(f"Backward / forward rate when hot: {back_ratio:.2e}")
print(f"Relative rise of F from backward hops: {M*fano_hot-1:.2e}")
print(f"Rough electrode barrier: {barrier:.1f} eV")
print(f"Direct tunnelling density, WKB: {direct_density*1e-4:.2e} A/cm^2")
print(f"Direct tunnelling current: {direct*1e15:.3f} fA")
print(f"Direct / path current: {direct/current:.4f}")
print(f"Fano factor with direct current added: {fano_total:.4f}")
print("all tests passed")
```

It prints:

```
Steps M: 3; traps: 2
Step rate: 1.000e+06 1/s
HfO2 thickness: 6.0 nm; step: 2.0 nm
Capacitor side: 100 nm
Bias: 1.20 V; energy drop per step: 0.40 eV
Field: 2.00 MV/cm; rough breakdown: 5.0 MV/cm
Field / rough breakdown field: 0.40
Electron delivery rate: 3.3333e+05 1/s
Path current: 5.3406e-14 A = 53.41 fA
Fano factor from generator: 0.333333
Fano factor from correlation integral: 0.333333
Fano factor of terminal current: 0.333333
Noise density S(0): 5.7044e-33 A^2/Hz
Noise amplitude: 7.553e-17 A/sqrt(Hz)
Thermal noise of 1 Tohm at 300 K: 1.657e-32 A^2/Hz
Path noise / resistor noise: 0.344
Relaxation rate: 1.500e+06 1/s
Relaxation rate / 2 pi: 238.7 kHz
Counting window: 1.0 ms
Mean count: 333.00; standard deviation: 10.544
Long-time estimate of deviation: 10.541
Poisson deviation at same mean: 18.248
Count variance / mean: 0.33389
Rough trap depth: 1.5 eV; mass: 0.15 m_e
Decay constant kappa: 2.430 1/nm
First trap shifted 0.1 nm: rate factor 1.626
  Fano factor: 0.3829
First trap shifted 0.5 nm: rate factor 11.36
  Fano factor: 0.8393
Rough relative permittivity: 20
Repulsion of neighbours, no image charge: 36.0 meV
Thermal energy at 300 K: 25.85 meV
Two traps, free admission x=1: F = 0.3600
Five traps, free admission: F = 0.2225
Five traps, one electron at a time: F = 0.1667
Hot operating temperature: 398.15 K
Backward / forward rate when hot: 8.65e-06
Relative rise of F from backward hops: 1.73e-05
Rough electrode barrier: 2.0 eV
Direct tunnelling density, WKB: 1.38e-04 A/cm^2
Direct tunnelling current: 13.792 fA
Direct / path current: 0.2582
Fano factor with direct current added: 0.4702
all tests passed
```
